# Kelvin-Probe and Thermionic Work Functions Differ on a Patchy Electrode: a program that tests the result

```python
# RESULT UNDER TEST: a two-patch electrode has no single measured work function.
#   Large flat Kelvin probe:  phi_K  = f1*phi1 + f2*phi2
#   Strong-field emission:    phi_em = -kT ln(f1 exp(-phi1/kT) + f2 exp(-phi2/kT))
#   Richardson-plot slope:    phi_R  = w1*phi1 + w2*phi2, w_i ~ f_i exp(-phi_i/kT)
# phi1, phi2: local work functions (eV); f1, f2: area shares; T: temperature.
# Stripes have period L and low-patch width a. Lengths are in um, energies in eV,
# and force F in eV/um; 1 MV/cm corresponds to 100 eV/um for one electron.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve

phi1, phi2, f1, L, T = 2.0, 2.5, 0.3, 20.0, 1100.0
f2, a, delta = 1 - f1, f1 * L, phi2 - phi1
kB = sc.k / sc.e
kT = kB * T
gap_mm, volts = 1.0, 2000.0
F = volts / (gap_mm * 1000)
K = 2 * np.pi / L
C = sc.e / (16 * np.pi * sc.epsilon_0) * 1e6       # image constant, eV um
A = 4 * np.pi * sc.e * sc.m_e * sc.k**2 / sc.h**3 / 1e4  # A/cm2/K2
rng = np.random.default_rng(7)

# Kelvin probe: solve Laplace's equation and null the induced charge
phi_probe, h, nx = 4.5, 0.25, 80
n_low = round(f1 * nx)
surface = np.where(np.arange(nx) < n_low, phi1, phi2)

def probe_gradient(bias, gap):
    nz = round(gap / h) - 1
    dx = diags([1, -2, 1], [-1, 0, 1], shape=(nx, nx)).tolil()
    dx[0, -1] = dx[-1, 0] = 1
    dz = diags([1, -2, 1], [-1, 0, 1], shape=(nz, nz))
    rhs = np.zeros((nz, nx))
    rhs[0] -= surface
    rhs[-1] -= phi_probe - bias
    matrix = (kron(eye(nz), dx) + kron(dz, eye(nx))).tocsc()
    energy = spsolve(matrix, rhs.ravel()).reshape(nz, nx)
    return (phi_probe - bias - energy[-1]) / h

def kelvin_reading(gap, cells):
    g0 = probe_gradient(0.0, gap)[cells].sum()
    g1 = probe_gradient(1.0, gap)[cells].sum()
    return phi_probe + g0 / (g1 - g0)

phi_K = f1 * phi1 + f2 * phi2
kelvin5 = kelvin_reading(5.0, slice(None))
kelvin10 = kelvin_reading(10.0, slice(None))
centre = slice(n_low // 2 - 1, n_low // 2 + 1)
kelvin_local = kelvin_reading(2.0, centre)
local_formula = phi2 - delta * np.tanh(np.pi * a / (4 * 2.0))
assert abs(kelvin5 - phi_K) < 1e-8 and abs(kelvin10 - phi_K) < 1e-8
assert abs(kelvin_local - local_formula) < 0.005   # mesh error

# Emission from the Fermi-Dirac supply integral
def supply_current(temp, phi):
    b = phi / (kB * temp)
    val = quad(lambda t: np.log1p(np.exp(-t - b)), 0, 60,
               epsabs=0, epsrel=1e-11, limit=200)[0]
    return A * temp**2 * val

def patch_current(temp, p1, p2, share1):
    return (share1 * supply_current(temp, p1)
            + (1 - share1) * supply_current(temp, p2))

def measured_emission(p1, p2, share1, drift=0.0):
    j = patch_current(T, p1, p2, share1)
    value = -kT * np.log(j / (A * T**2))
    logs, betas = [], []
    for step in (-1e-3, 1e-3):
        beta = (1 + step) / kT
        temp = 1 / (kB * beta)
        s = drift * (temp - T)
        j_t = patch_current(temp, p1 + s, p2 + s, share1)
        logs.append(np.log(j_t / temp**2))
        betas.append(beta)
    slope = -(logs[1] - logs[0]) / (betas[1] - betas[0])
    return value, slope, j / T**2 * np.exp(slope / kT)

def formulas(p1, p2, share1):
    f = np.array([share1, 1 - share1])
    p = np.array([p1, p2])
    terms = f * np.exp(-p / kT)
    w = terms / terms.sum()
    return (-kT * np.log(terms.sum()), w @ p,
            A * np.exp(-np.sum(w * np.log(w / f))), w)

phi_em, phi_R, A_app, weights = formulas(phi1, phi2, f1)
em_num, slope_num, A_num = measured_emission(phi1, phi2, f1)
assert abs(em_num - phi_em) < 1e-7
assert abs(slope_num - phi_R) < 1e-5
assert abs(A_num / A_app - 1) < 1e-4
for _ in range(20):
    p1 = rng.uniform(1.8, 2.5)
    p2 = p1 + rng.uniform(0.02, 0.8)
    s1 = rng.uniform(0.05, 0.95)
    value, slope, _unused = measured_emission(p1, p2, s1)
    assert p1 - 1e-5 <= slope <= value + 1e-5
    assert value <= s1 * p1 + (1 - s1) * p2 + 1e-7
small = 0.02
small_num = measured_emission(2.0, 2.0 + small, f1)[0]
small_gap = 2.0 + f2 * small - small_num
assert abs(small_gap / (f1 * f2 * small**2 / (2 * kT)) - 1) < 0.05
drift = 1e-4                                      # rough assumed value, eV/K
drift_slope = measured_emission(phi1, phi2, f1, drift)[1]
assert abs(drift_slope - (phi_R - drift * T)) < 1e-5

# Patch potential: low-patch share u(x,z) above the stripes
def low_share(x, z):
    q = np.exp(-K * z)
    total = 0.0
    for angle in (np.pi * f1 + K * x, np.pi * f1 - K * x):
        total = total + np.arctan2(q * np.sin(angle), 1 - q * np.cos(angle))
    return f1 + total / np.pi

def stripe_sum(x, z):
    mid = L * np.arange(-20000, 20001)
    return np.sum(np.arctan((mid + a / 2 - x) / z)
                  - np.arctan((mid - a / 2 - x) / z)) / np.pi

for x, z in ((0.0, 0.5), (2.7, 1.3), (7.0, 4.0)):
    assert abs(low_share(x, z) - stripe_sum(x, z)) < 1e-5
retard = 2 * delta / L / np.tan(np.pi * f1 / 2)
retard_num = delta * (1 - stripe_sum(0.0, 1e-3)) / 1e-3
assert abs(retard_num / retard - 1) < 0.01

def edge_force(s):
    z = 1e-4 * s
    return delta * (1 - stripe_sum(a / 2 - s, z)) / z

strip = delta / (np.pi * F)
strip_num = brentq(lambda s: edge_force(s) - F, 0.02, 0.5, xtol=1e-6)
assert abs(strip_num / strip - 1) < 0.03

# Barrier estimate along vertical lines, and rigorous classical plane bound
X = ((np.arange(1500) + 0.5) / 1500 * L / 2)[:, None]
Z = np.geomspace(1e-5, 60, 700)[None, :]
U_patch = phi2 - delta * low_share(X, Z)

def field_readings(force, image):
    U = U_patch - force * Z - image / Z
    shift = 2 * np.sqrt(image * force)
    vertical = -kT * np.log(np.mean(np.exp(-U.max(axis=1) / kT)))
    plane = -kT * np.log(np.min(np.mean(np.exp(-U / kT), axis=0)))
    return vertical + shift, plane + shift

fields = [1e-6, 1e-4, 1e-3, 5e-3, F / 100]         # MV/cm
sweep = [field_readings(100 * field, C) for field in fields]
assert all(sweep[i][0] > sweep[i + 1][0] for i in range(len(sweep) - 1))
assert abs(sweep[0][1] - phi_K) < 0.005
assert abs(sweep[-1][0] - phi_em) < 0.01

# Classical electron trajectories without image force; mass is set to one
def trajectories(force, stretch, dt, z_out, n=12000):
    x = (np.arange(n) + 0.5) / n * L - L / 2
    local = np.where(abs(x) < a / 2, phi1, phi2)
    ez = rng.exponential(stretch * kT, n)
    weight = stretch * np.exp(-local / kT - ez / kT * (1 - 1 / stretch))
    vz, vx = np.sqrt(2 * ez), rng.normal(0, np.sqrt(kT), n)
    z, index, score = np.zeros(n), np.arange(n), np.zeros(n)
    for _ in range(20000):
        x, z = x + vx * dt / 2, z + vz * dt / 2
        q = np.exp(-K * z)
        gx, gz = 0.0, 0.0
        for sign in (1, -1):
            angle = np.pi * f1 + sign * K * x
            co, si = np.cos(angle), np.sin(angle)
            den = 1 - 2 * q * co + q * q
            gx = gx + sign * (q * co - q * q) / den
            gz = gz - q * si / den
        vx = vx + dt * delta * K / np.pi * gx
        vz = vz + dt * (force + delta * K / np.pi * gz)
        x, z = x + vx * dt / 2, z + vz * dt / 2
        out = z > z_out
        score[index[out]] = weight[index[out]]
        keep = (z >= 0) & ~out
        x, z, vx, vz, index = (v[keep] for v in (x, z, vx, vz, index))
        if index.size == 0:
            break
    assert index.size == 0
    return score.mean(), score.std() / np.sqrt(n)

weak_J, weak_err = trajectories(0.01, 3.0, 0.05, 12.0)
strong_J, strong_err = trajectories(F, 1.0, 0.003, 3.0)
weak_path, strong_path = -kT * np.log(weak_J), -kT * np.log(strong_J)
weak_vert, weak_plane = field_readings(0.01, 0.0)
strong_vert, strong_plane = field_readings(F, 0.0)
assert weak_J <= np.exp(-weak_plane / kT) + 4 * weak_err
assert abs(weak_path - weak_vert) < 0.05           # lateral motion neglected
assert abs(strong_path - phi_em) < 0.005
assert abs(strong_path - strong_vert) < 0.003

# Schottky lowering, currents and neglected effects
schottky, z_m = 2 * np.sqrt(C * F), np.sqrt(C / F)
top = np.max(-F * Z - C / Z)
assert abs(top + schottky) < 1e-4
J = A * T**2 * np.exp(-(phi_em - schottky) / kT)
J_K = A * T**2 * np.exp(-(phi_K - schottky) / kT)
high_part = weights[1]

def child_current(v):                            # A/cm2
    return (4 * sc.epsilon_0 / 9 * np.sqrt(2 * sc.e / sc.m_e)
            * v**1.5 / (gap_mm * 1e-3)**2 / 1e4)

ratio = J / child_current(volts)
kappa = 4 * ratio / 9

def gap_error(s):
    # y = t**2 removes the square-root behaviour at the emitter
    return quad(lambda t: 2 * t / np.sqrt(s*s + 4*kappa*t), 0, 1)[0] - 1

field_loss = 1 - brentq(gap_error, 0.5, 1.0)
assert abs(field_loss / (16 * ratio / 27) - 1) < 0.05
weak_J_abs = A * T**2 * np.exp(-(sweep[1][0] - 2*np.sqrt(C*0.01)) / kT)
weak_ratio = weak_J_abs / child_current(0.01 * gap_mm * 1000)
omega = np.sqrt(2 * F * 1e6 * sc.e / (sc.m_e * z_m * 1e-6))
half = sc.hbar * omega / (2 * sc.k * T)
tunnel = half / np.sin(half) - 1
tunnel_test = quad(lambda t: np.exp(-t) / (1 + np.exp(-2*np.pi*t)),
                   -30, 60, points=[0], limit=200)[0]
assert abs(tunnel_test - 0.5 / np.sin(0.5)) < 1e-7
fermi_error = abs(supply_current(T, phi1)
                  / (A * T**2 * np.exp(-phi1 / kT)) - 1)
assert fermi_error < 1e-8
reflection, enhancement, breakdown = 0.05, 2.0, 0.3  # rough assumed inputs
reflection_shift = -kT * np.log(1 - reflection)
rough_shift = schottky * (np.sqrt(enhancement) - 1)
J_room = patch_current(300.0, phi1, phi2, f1)

print(f"Local work functions: {phi1:.2f}, {phi2:.2f} eV")
print(f"Low/high area shares: {f1:.2f}, {f2:.2f}")
print(f"Period, low-stripe width: {L:.1f}, {a:.1f} um")
print(f"Temperature, kT: {T:.0f} K, {kT:.5f} eV")
print(f"Gap, voltage: {gap_mm:.1f} mm, {volts:.0f} V")
print(f"Collecting field: {F/100:.4f} MV/cm")
print(f"Kelvin area mean: {phi_K:.4f} eV")
print(f"Laplace Kelvin, gaps 5 and 10 um: {kelvin5:.4f}, {kelvin10:.4f} eV")
print(f"Local Kelvin, gap 2 um (mesh): {kelvin_local:.3f} eV")
print(f"Local Kelvin, gap 2 um (formula): {local_formula:.3f} eV")
print(f"Emission work function phi_em: {phi_em:.4f} eV")
print(f"Richardson-slope phi_R: {phi_R:.4f} eV")
print(f"phi_K - phi_em: {phi_K-phi_em:.4f} eV")
print(f"Low/high current shares: {weights[0]:.5f}, {high_part:.5f}")
print(f"Theoretical Richardson constant: {A:.2f} A/cm2/K2")
print(f"Apparent Richardson constant: {A_app:.2f} A/cm2/K2")
print(f"Central patch retarding field: {retard/100:.6f} MV/cm")
print(f"Retarding edge strip, formula/numeric: {strip:.4f}, {strip_num:.4f} um")
print(f"Schottky lowering: {schottky:.4f} eV")
print(f"Barrier-top distance: {1000*z_m:.2f} nm")
print("Field (MV/cm): vertical estimate, lower bound of work function (eV)")
for field, pair in zip(fields, sweep):
    print(f"  {field:.6f}: {pair[0]:.4f}, {pair[1]:.4f}")
print("Without image force: trajectory, vertical, lower bound (eV)")
print(f"  0.0001 MV/cm: {weak_path:.3f}, {weak_vert:.3f}, {weak_plane:.3f}")
print(f"  0.0200 MV/cm: {strong_path:.3f}, {strong_vert:.3f}, {strong_plane:.3f}")
print(f"Trajectory standard errors: {kT*weak_err/weak_J:.4f},"
      f" {kT*strong_err/strong_J:.4f} eV")
print(f"Ideal independent-patch current density: {J:.4f} A/cm2")
print(f"Current predicted with phi_K: {J_K:.5f} A/cm2")
print(f"Ideal independent-patch/phi_K current ratio: {J/J_K:.2f}")
print(f"Emission at 300 K, no Schottky: {J_room:.2e} A/cm2")
print(f"Child-law current at 2 kV: {child_current(volts):.2f} A/cm2")
print(f"Space-charge surface-field loss: {100*field_loss:.3f} percent")
print(f"Vertical estimate at 0.0001 MV/cm, current/Child limit: {weak_ratio:.3f}")
print(f"Tunnelling increase, parabolic-barrier estimate: {100*tunnel:.4f} percent")
print(f"Fermi-statistics relative correction: {fermi_error:.1e}")
print(f"Assumed work-function drift: {drift:.1e} eV/K")
print(f"Drift from 300 K to 1100 K: {drift*(T-300):.3f} eV")
print(f"Richardson slope with drift: {drift_slope:.4f} eV")
print(f"Assumed reflection, shift: {reflection:.2f}, {reflection_shift:.4f} eV")
print(f"Assumed field enhancement, shift: {enhancement:.1f}, {rough_shift:.4f} eV")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Collecting/breakdown field: {F/100/breakdown:.3f}")
print("OK")
```

Output:

```
Local work functions: 2.00, 2.50 eV
Low/high area shares: 0.30, 0.70
Period, low-stripe width: 20.0, 6.0 um
Temperature, kT: 1100 K, 0.09479 eV
Gap, voltage: 1.0 mm, 2000 V
Collecting field: 0.0200 MV/cm
Kelvin area mean: 2.3500 eV
Laplace Kelvin, gaps 5 and 10 um: 2.3500, 2.3500 eV
Local Kelvin, gap 2 um (mesh): 2.009 eV
Local Kelvin, gap 2 um (formula): 2.009 eV
Emission work function phi_em: 2.1130 eV
Richardson-slope phi_R: 2.0059 eV
phi_K - phi_em: 0.2370 eV
Low/high current shares: 0.98820, 0.01180
Theoretical Richardson constant: 120.17 A/cm2/K2
Apparent Richardson constant: 38.83 A/cm2/K2
Central patch retarding field: 0.000981 MV/cm
Retarding edge strip, formula/numeric: 0.0796, 0.0803 um
Schottky lowering: 0.0537 eV
Barrier-top distance: 13.42 nm
Field (MV/cm): vertical estimate, lower bound of work function (eV)
  0.000001: 2.4219, 2.3491
  0.000100: 2.3559, 2.2988
  0.001000: 2.1557, 2.1497
  0.005000: 2.1232, 2.1211
  0.020000: 2.1177, 2.1172
Without image force: trajectory, vertical, lower bound (eV)
  0.0001 MV/cm: 2.326, 2.354, 2.295
  0.0200 MV/cm: 2.114, 2.114, 2.113
Trajectory standard errors: 0.0032, 0.0013 eV
Ideal independent-patch current density: 0.0534 A/cm2
Current predicted with phi_K: 0.00438 A/cm2
Ideal independent-patch/phi_K current ratio: 12.19
Emission at 300 K, no Schottky: 8.18e-28 A/cm2
Child-law current at 2 kV: 20.88 A/cm2
Space-charge surface-field loss: 0.152 percent
Vertical estimate at 0.0001 MV/cm, current/Child limit: 0.330
Tunnelling increase, parabolic-barrier estimate: 0.0105 percent
Fermi-statistics relative correction: 1.7e-10
Assumed work-function drift: 1.0e-04 eV/K
Drift from 300 K to 1100 K: 0.080 eV
Richardson slope with drift: 1.8959 eV
Assumed reflection, shift: 0.05, 0.0049 eV
Assumed field enhancement, shift: 2.0, 0.0222 eV
Rough breakdown field: 0.3 MV/cm
Collecting/breakdown field: 0.067
OK
```
